# Rejection-free kinetic Monte Carlo for site-excluding copper ions on a ring: a numerical check

```python
# Result under test: N site-excluding ions on an M-site ring, each hopping to an
# empty neighbour at rate p (forward) or r (backward), carry the mean bond current
#     J = (p - r) N (M - N) / (M (M - 1)).
# K is the number of occupied clusters = number of allowed forward hops.
# Example: copper ions in a low-k film; energies in eV, lengths in nm, rates in 1/s.
import math
import random
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def current_formula(M, N, p, r):
    return (p - r) * N * (M - N) / (M * (M - 1))


def solve_master(M, N, p, r, energy=None, speed=None):
    """Stationary probabilities and all bond currents from the full generator.
    energy(state) is in units of kT; speed[b] multiplies both rates of bond b."""
    states = list(combinations(range(M), N))
    index = {s: k for k, s in enumerate(states)}
    level = [energy(s) if energy else 0.0 for s in states]
    speed = np.ones(M) if speed is None else speed
    generator = np.zeros((len(states), len(states)))
    flux = np.zeros((M, len(states)))
    for k, state in enumerate(states):
        occupied = set(state)
        for b in range(M):
            c = (b + 1) % M
            if (b in occupied) == (c in occupied):
                continue
            forward = b in occupied
            source, target = (b, c) if forward else (c, b)
            new = index[tuple(sorted((occupied - {source}) | {target}))]
            rate = (p if forward else r) * speed[b]
            rate *= math.exp(-(level[new] - level[k]) / 2)
            generator[new, k] += rate
            generator[k, k] -= rate
            flux[b, k] += rate if forward else -rate
    generator[-1, :] = 1.0          # normalization replaces one redundant row
    rhs = np.zeros(len(states))
    rhs[-1] = 1.0
    prob = np.linalg.solve(generator, rhs)
    return states, prob, flux @ prob


def kmc(M, N, p, r, t_end, rng):
    """Rejection-free run from a uniformly random placement to a fixed time."""
    occ = [0] * M
    for site in rng.sample(range(M), N):
        occ[site] = 1
    fwd, bwd = [], []
    movers = (fwd, bwd)
    kind, slot = [-1] * M, [-1] * M

    def refresh(b):
        left, right = occ[b], occ[(b + 1) % M]
        new = -1 if left == right else (0 if left else 1)
        old = kind[b]
        if new == old:
            return
        if old >= 0:
            bonds = movers[old]
            last = bonds.pop()
            if last != b:
                bonds[slot[b]] = last
                slot[last] = slot[b]
        if new >= 0:
            slot[b] = len(movers[new])
            movers[new].append(b)
        kind[b] = new

    for b in range(M):
        refresh(b)
    t, k_time = 0.0, 0.0
    net = net_bond0 = events = k_event = 0
    while True:
        nf, nb = len(fwd), len(bwd)
        assert nf == nb             # every cluster has one front and one rear
        total = p * nf + r * nb
        wait = -math.log(1.0 - rng.random()) / total
        if t + wait >= t_end:
            k_time += nf * (t_end - t)
            break
        t += wait
        k_time += nf * wait
        k_event += nf
        events += 1
        x = rng.random() * total
        if x < p * nf:
            b, step = fwd[min(int(x / p), nf - 1)], 1
        else:
            b, step = bwd[min(int((x - p * nf) / r), nb - 1)], -1
        c = (b + 1) % M
        occ[b], occ[c] = occ[c], occ[b]
        refresh((b - 1) % M)
        refresh(b)
        refresh(c)
        net += step
        if b == 0:
            net_bond0 += step
    return (net / (M * t_end), net_bond0 / t_end,
            (p - r) * k_time / (M * t_end), events / t_end,
            k_event / events, k_time / t_end)


def replicas(M, N, p, r, t_end, seed, count=40):
    rng = random.Random(seed)
    data = np.array([kmc(M, N, p, r, t_end, rng) for _ in range(count)])
    return data.mean(axis=0), data.std(axis=0, ddof=1) / math.sqrt(count)


# --- master equation against the formula, every filling, also one-way hopping
worst_current = worst_uniform = 0.0
for ring in (3, 5, 8):
    for ions in range(1, ring):
        for pf, rb in ((2.3, 0.7), (1.0, 0.0)):
            states, prob, bonds = solve_master(ring, ions, pf, rb)
            worst_uniform = max(worst_uniform,
                                np.max(np.abs(prob * len(states) - 1)))
            worst_current = max(worst_current, np.max(np.abs(
                bonds - current_formula(ring, ions, pf, rb))))
assert worst_uniform < 1e-10 and worst_current < 1e-10

# --- example inputs: round values in the rough regime of bias-temperature stress
temperature, field = 473.0, 1.0             # K, MV/cm
barrier, attempt, hop = 1.2, 1e13, 0.5      # eV, 1/s, nm
M, N = 100, 5
path_density, eps_r = 1e11, 3.0             # 1/cm2, relative permittivity
kB = const.k / const.e                      # eV/K
kT = kB * temperature


def hop_rates(T, F):
    half_work = hop * 0.1 * F / 2           # 1 MV/cm = 0.1 V/nm
    return tuple(attempt * math.exp(-(barrier - s * half_work) / (kB * T))
                 for s in (1, -1))


p, r = hop_rates(temperature, field)
J = current_formula(M, N, p, r)
J_free = (p - r) * N / M

# --- simulation: dilute example, half-filled ring, small ring
run_time, dense_time, small_time = 800.0, 100.0, 500.0
mean, err = replicas(M, N, p, r, run_time, 11)
J_dense = current_formula(M, 50, p, r)
mean_d, err_d = replicas(M, 50, p, r, dense_time, 22)
Ms, Ns = 8, 4
J_small = current_formula(Ms, Ns, p, r)
J_meanfield = (p - r) * (Ns / Ms) * (1 - Ns / Ms)
mean_s, err_s = replicas(Ms, Ns, p, r, small_time, 33)
for m, e, exact in ((mean, err, J), (mean_d, err_d, J_dense),
                    (mean_s, err_s, J_small)):
    assert np.all(np.abs(m[:3] - exact) < 4 * e[:3])
event_rate = (p + r) * N * (M - N) / (M - 1)
assert abs(mean[3] - event_rate) < 4 * err[3]
assert J_free - mean[0] > 5 * err[0]        # independent ions are ruled out
assert mean_s[2] - J_meanfield > 5 * err_s[2]   # mean field is ruled out
assert err[2] < err[0]                      # time integral is less noisy

# --- averages over events differ from averages over time
clusters = np.array([sum((s in c) and ((s + 1) % Ms not in c)
                         for s in range(Ms))
                     for c in combinations(range(Ms), Ns)], dtype=float)
K_time = clusters.mean()
K_event = (clusters ** 2).mean() / K_time
assert abs(K_time - Ns * (Ms - Ns) / (Ms - 1)) < 1e-12
assert abs(mean_s[5] - K_time) < 4 * err_s[5]
assert abs(mean_s[4] - K_event) < 4 * err_s[4]
assert mean_s[4] - K_time > 5 * err_s[4]

# --- neglected: Coulomb repulsion, two ions at the same filling
coulomb = const.e / (4 * math.pi * const.epsilon_0) * 1e9 / eps_r  # eV nm
M2 = 40


def repulsion(state):
    d = state[1] - state[0]
    return coulomb / hop * (1 / d + 1 / (M2 - d)) / kT


_, _, bare = solve_master(M2, 2, p, r)
pairs, prob2, repelled = solve_master(M2, 2, p, r, energy=repulsion)
boltzmann = np.exp([-repulsion(s) for s in pairs])
boltzmann /= boltzmann.sum()
assert np.max(np.abs(prob2 - boltzmann)) < 1e-9
assert abs(bare[0] - current_formula(M2, 2, p, r)) < 1e-10
coulomb_ratio = repelled[0] / bare[0]
spacing = M * hop / N

# --- neglected: barrier disorder, single ion
sigma = 0.05                                # eV, rough spread of barriers
offsets = np.random.default_rng(5).normal(0, sigma, M2)
speeds = np.exp(-offsets / kT)
_, _, rough_path = solve_master(M2, 1, p, r, speed=speeds)
assert np.allclose(rough_path, (p - r) / np.sum(1 / speeds), rtol=1e-9)
slowdown = quad(lambda z: math.exp(-z * z / 2 + sigma * z / kT)
                / math.sqrt(2 * math.pi), -12, 12)[0]
assert abs(slowdown / math.exp(sigma ** 2 / (2 * kT ** 2)) - 1) < 1e-7

# --- neglected: space charge, tunnelling, barrier error, temperature of use
areal_ions = N * path_density               # 1/cm2
areal_charge = areal_ions * const.e         # C/cm2
field_span = areal_charge * 1e4 / (eps_r * const.epsilon_0) * 1e-8  # MV/cm


def net_rate(T, F):
    up, down = hop_rates(T, F)
    return up - down


low_end = net_rate(temperature, field - field_span / 2) / (p - r)
high_end = net_rate(temperature, field + field_span / 2) / (p - r)
wigner = 1 + (const.h * attempt / (const.k * temperature)) ** 2 / 24
use_T, breakdown = 378.0, 5.0               # K; MV/cm, rough
velocity = hop * (p - r)                    # nm/s, one isolated ion

print(f"master eq.: worst current error {worst_current:.1e} (rates of order 1)")
print(f"master eq.: worst relative nonuniformity {worst_uniform:.1e}")
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"field {field:.1f} MV/cm, film {M*hop:.0f} nm, voltage {field*0.1*M*hop:.1f} V")
print(f"barrier {barrier} eV, attempt {attempt:.0e} 1/s, hop {hop} nm")
print(f"half work per hop {hop*0.1*field/2:.4f} eV")
print(f"sites M {M}, ions N {N}, paths {path_density:.0e} 1/cm2")
print(f"forward rate p {p:.4f} 1/s, backward rate r {r:.4f} 1/s")
print(f"p - r {p-r:.4f} 1/s, forward share of hops {p/(p+r):.4f}")
print(f"isolated-ion velocity {velocity:.4f} nm/s, transit {M*hop/velocity:.1f} s")
print(f"pair probability {N*(M-N)/(M*(M-1)):.6f}")
print(f"mean clusters {N*(M-N)/(M-1):.4f}")
print(f"J formula {J:.6f} 1/s per path")
print(f"J independent ions {J_free:.6f} 1/s")
print(f"exclusion factor (M-N)/(M-1) {(M-N)/(M-1):.4f}")
print(f"KMC: 40 replicas of {run_time:.0f} s, events {mean[3]*run_time*40:.0f}")
print(f"KMC hop count J {mean[0]:.6f} +- {err[0]:.6f} 1/s")
print(f"KMC single bond J {mean[1]:.6f} +- {err[1]:.6f} 1/s")
print(f"KMC time integral J {mean[2]:.6f} +- {err[2]:.6f} 1/s")
print(f"event rate formula {event_rate:.4f}, KMC {mean[3]:.4f} +- {err[3]:.4f} 1/s")
print(f"half-filled N=50, {dense_time:.0f} s each: J formula {J_dense:.5f} 1/s")
print(f"half-filled KMC count J {mean_d[0]:.5f} +- {err_d[0]:.5f} 1/s")
print(f"half-filled KMC integral J {mean_d[2]:.5f} +- {err_d[2]:.5f} 1/s")
print(f"small ring M={Ms} N={Ns}, {small_time:.0f} s each: J formula {J_small:.5f} 1/s")
print(f"small ring KMC integral J {mean_s[2]:.5f} +- {err_s[2]:.5f} 1/s")
print(f"small ring mean-field J {J_meanfield:.5f} 1/s")
print(f"small ring K: time mean {K_time:.4f}, event mean {K_event:.4f}")
print(f"small ring KMC K over time {mean_s[5]:.4f} +- {err_s[5]:.4f}")
print(f"small ring KMC K over events {mean_s[4]:.4f} +- {err_s[4]:.4f}")
print(f"ion flux {J*path_density:.3e} 1/(cm2 s)")
print(f"ion current density {J*path_density*const.e:.3e} A/cm2")
print(f"ion density {areal_ions/(M*hop*1e-7):.2e} 1/cm3")
print(f"areal charge {areal_charge*1e6:.4f} uC/cm2")
print(f"relative permittivity {eps_r}, mean spacing on path {spacing:.1f} nm")
print(f"Coulomb energy at mean spacing {coulomb/spacing:.4f} eV")
print(f"Coulomb energy on adjacent sites {coulomb/hop:.4f} eV")
print(f"distance where Coulomb energy = kT {coulomb/kT:.2f} nm")
print(f"two ions M={M2}: J bare {bare[0]:.6f}, repelling {repelled[0]:.6f} 1/s")
print(f"Coulomb current ratio {coulomb_ratio:.4f}")
print(f"space-charge field span {field_span:.4f} MV/cm")
print(f"drift-rate ratio at low/high-field end {low_end:.4f} / {high_end:.4f}")
print(f"barrier spread {sigma} eV: single-ion slowdown factor {slowdown:.3f}")
print(f"barrier error 0.1 eV: rate factor {math.exp(0.1/kT):.2f}")
print(f"Wigner tunnelling factor {wigner:.4f}")
print(f"use at {use_T:.0f} K: p-r {net_rate(use_T, field):.3e} 1/s")
print(f"slower than at stress by factor {(p-r)/net_rate(use_T, field):.1f}")
print(f"rough breakdown field {breakdown} MV/cm, field fraction {field/breakdown:.2f}")
print("success")
```

Printed output:

```
master eq.: worst current error 5.6e-16 (rates of order 1)
master eq.: worst relative nonuniformity 1.2e-14
temperature 473 K, kT 0.04076 eV
field 1.0 MV/cm, film 50 nm, voltage 5.0 V
barrier 1.2 eV, attempt 1e+13 1/s, hop 0.5 nm
half work per hop 0.0250 eV
sites M 100, ions N 5, paths 1e+11 1/cm2
forward rate p 3.0232 1/s, backward rate r 0.8866 1/s
p - r 2.1366 1/s, forward share of hops 0.7732
isolated-ion velocity 1.0683 nm/s, transit 46.8 s
pair probability 0.047980
mean clusters 4.7980
J formula 0.102514 1/s per path
J independent ions 0.106831 1/s
exclusion factor (M-N)/(M-1) 0.9596
KMC: 40 replicas of 800 s, events 600679
KMC hop count J 0.102681 +- 0.000242 1/s
KMC single bond J 0.102719 +- 0.000319 1/s
KMC time integral J 0.102521 +- 0.000133 1/s
event rate formula 18.7591, KMC 18.7712 +- 0.0342 1/s
half-filled N=50, 100 s each: J formula 0.53955 1/s
half-filled KMC count J 0.53899 +- 0.00227 1/s
half-filled KMC integral J 0.53980 +- 0.00187 1/s
small ring M=8 N=4, 500 s each: J formula 0.61046 1/s
small ring KMC integral J 0.60989 +- 0.00101 1/s
small ring mean-field J 0.53415 1/s
small ring K: time mean 2.2857, event mean 2.5000
small ring KMC K over time 2.2836 +- 0.0038
small ring KMC K over events 2.4991 +- 0.0027
ion flux 1.025e+10 1/(cm2 s)
ion current density 1.642e-09 A/cm2
ion density 1.00e+17 1/cm3
areal charge 0.0801 uC/cm2
relative permittivity 3.0, mean spacing on path 10.0 nm
Coulomb energy at mean spacing 0.0480 eV
Coulomb energy on adjacent sites 0.9600 eV
distance where Coulomb energy = kT 11.78 nm
two ions M=40: J bare 0.104091, repelling 0.106409 1/s
Coulomb current ratio 1.0223
space-charge field span 0.3016 MV/cm
drift-rate ratio at low/high-field end 0.8348 / 1.1738
barrier spread 0.05 eV: single-ion slowdown factor 2.122
barrier error 0.1 eV: rate factor 11.63
Wigner tunnelling factor 1.0429
use at 378 K: p-r 1.693e-03 1/s
slower than at stress by factor 1262.1
rough breakdown field 5.0 MV/cm, field fraction 0.20
success
```
